# Why degeneracy reduces optical-phonon energy loss per carrier at constant density of states: a numerical check

```python
"""
Result under test: for a constant density of states and constant coupling,
the net optical-phonon energy loss per carrier is
    p = (hw/tau) * (n_e - N) * Phi,
Phi = fraction of carriers with energy below the phonon energy hw,
n_e = Bose function at the electron temperature, N = phonon occupation,
1/tau = spontaneous emission rate into an empty band.
Degeneracy lowers Phi and therefore p at fixed temperatures.
Also tested: the role of empty final states, the temperature rate, and
the dependence on the shape of the density of states.
Energies are in meV, times in ps, temperatures in K, densities in cm^-2.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

KB = const.k / const.e * 1e3
HW = 40.0
TAU = 1.0
MASS = 0.1
T_PHONON = 50.0
CELLS = 400                     # energy cells per phonon energy
STEP = HW / CELLS
DOS = MASS * const.m_e / (np.pi * const.hbar**2) * const.e * 1e-3 * 1e-4


def bose(temp):
    return 1.0 / np.expm1(HW / (KB * temp))


N_PH = bose(T_PHONON)


def chemical_potential(density, temp):
    y = density / DOS / (KB * temp)
    return KB * temp * (y + np.log(-np.expm1(-y)))


def energy_grid(mu, kt):
    count = int((max(mu, 0.0) + 40 * kt + HW) / STEP)
    return (np.arange(count) + 0.5) * STEP


def kinetic_loss(mu, temp, occ, power=0.0, blocking=True):
    """Energy loss per carrier from the gain-and-loss equation.
    The density of states is proportional to energy**power."""
    kt = KB * temp
    e = energy_grid(mu, kt)
    f = expit((mu - e) / kt)
    empty = expit((e - mu) / kt) if blocking else np.ones_like(e)
    weight = e**power
    down = (occ + 1) * f[CELLS:] * empty[:-CELLS]
    up = occ * f[:-CELLS] * empty[CELLS:]
    flow = weight[:-CELLS] * weight[CELLS:] * (down - up) / TAU
    change = np.zeros_like(e)
    change[:-CELLS] += flow
    change[CELLS:] -= flow
    return -np.sum(e * change) / np.sum(weight * f)


def fraction_below(mu, temp):
    kt = KB * temp
    return 1 - np.logaddexp(0, (mu - HW) / kt) / np.logaddexp(0, mu / kt)


def loss_formula(mu, temp, occ):
    return HW / TAU * (bose(temp) - occ) * fraction_below(mu, temp)


def dilute_loss(temp, occ):
    b = np.exp(-HW / (KB * temp))
    return HW / TAU * (b - occ * (1 - b))


def mean_energy(density, temp):
    mu = chemical_potential(density, temp)
    e = energy_grid(mu, KB * temp)
    f = expit((mu - e) / (KB * temp))
    return np.sum(e * f) / np.sum(f)


def heat_capacity(density, temp):
    """Heat capacity per carrier in units of k, by finite difference."""
    d = 0.5
    rise = mean_energy(density, temp + d) - mean_energy(density, temp - d)
    return rise / (2 * d * KB)


def heat_capacity_formula(density, temp):
    eta = chemical_potential(density, temp) / (KB * temp)
    f0 = float(np.logaddexp(0, eta))
    f1 = float(mp.re(-mp.polylog(2, -mp.exp(eta))))
    return 2 * f1 / f0 - f0 / expit(eta)


def temperature_rate(density, temp):
    mu = chemical_potential(density, temp)
    loss = kinetic_loss(mu, temp, N_PH)
    return loss / (KB * heat_capacity(density, temp))


# Counting plane-wave states in shells of equal energy width.
axis = np.arange(-500, 501)
k2 = axis[:, None]**2 + axis[None, :]**2
width = 20000
shells = [np.sum((k2 >= s) & (k2 < s + width)) for s in (20000, 100000, 200000)]
assert np.allclose(shells, np.pi * width, rtol=5e-3)

print(f"phonon energy {HW:.1f} meV; emission time {TAU:.1f} ps")
print(f"mass {MASS:.1f} electron masses; phonons at {T_PHONON:.0f} K")
print(f"phonon occupation N = {N_PH:.3e}")
print(f"density of states = {DOS:.4e} per meV per cm^2")

densities = [1e10, 1e12, 3e12, 1e13]
worst = 0.0
for temp in (300.0, 100.0):
    kt = KB * temp
    x = HW / kt
    rows = []
    for density in densities:
        ef = density / DOS
        mu = chemical_potential(density, temp)
        e = energy_grid(mu, kt)
        f = expit((mu - e) / kt)
        assert np.isclose(np.sum(f) * STEP, ef, rtol=2e-5)
        loss = kinetic_loss(mu, temp, N_PH)
        predicted = loss_formula(mu, temp, N_PH)
        worst = max(worst, abs(loss / predicted - 1))
        assert np.isclose(loss, predicted, rtol=2e-5)
        above = np.sum(f[e > HW]) / np.sum(f)
        emission = kinetic_loss(mu, temp, 0.0) * TAU / HW
        bare = kinetic_loss(mu, temp, N_PH, blocking=False)
        # Blocking changes the net loss by an amount independent of N.
        cut0 = (kinetic_loss(mu, temp, 0.0, blocking=False)
                - kinetic_loss(mu, temp, 0.0))
        cut1 = (kinetic_loss(mu, temp, 0.5, blocking=False)
                - kinetic_loss(mu, temp, 0.5))
        assert np.isclose(cut0, cut1, rtol=1e-6, atol=1e-9)
        heat = heat_capacity(density, temp)
        assert np.isclose(heat, heat_capacity_formula(density, temp), rtol=1e-3)
        rows.append((density, ef, mu, above, emission / above, bare, loss,
                     loss / dilute_loss(temp, N_PH), heat,
                     loss / (KB * heat), emission * ef))
    table = np.array(rows)
    assert np.all(np.diff(table[:, 3]) > 0)      # more energetic carriers
    assert np.all(np.diff(table[:, 4]) < 0)      # fewer empty final states
    assert np.all(np.diff(table[:, 5]) > 0)      # loss without blocking
    assert np.all(np.diff(table[:, 6]) < 0)      # true loss
    limit_r = HW / (table[-1, 1] * (1 - np.exp(-x)))
    assert np.isclose(table[-1, 7], limit_r, rtol=2e-3)
    assert np.isclose(table[-1, 10], bose(temp) * HW, rtol=2e-3)
    print(f"T = {temp:.0f} K: kT = {kt:.3f} meV, x = {x:.4f}, "
          f"n(T) = {bose(temp):.5f}")
    print(" density   E_F(meV)  mu(meV)   S above   Q empty  window(meV)")
    for r in rows:
        print(f" {r[0]:.0e} {r[1]:9.3f} {r[2]:9.2f} {r[3]:9.5f}"
              f" {r[4]:9.5f} {r[10]:9.5f}")
    print(" density   unblocked  loss (meV/ps)   R     c/k   -dT/dt(K/ps)")
    for r in rows:
        print(f" {r[0]:.0e} {r[5]:9.4f} {r[6]:10.5f} {r[7]:9.4f}"
              f" {r[8]:8.4f} {r[9]:9.3f}")
    rate_limit = 3 * x / (np.pi**2 * (1 - np.exp(-x)))
    print(f" saturated window n(T)*hw = {bose(temp) * HW:.5f} meV")
    print(f" strong-degeneracy R at highest density = {limit_r:.4f}")
    print(f" temperature-rate ratio, highest/lowest density = "
          f"{table[-1, 9] / table[0, 9]:.4f}")
    print(f" limiting temperature-rate ratio = {rate_limit:.4f}")
    assert np.isclose(table[-1, 9] / table[0, 9], rate_limit, rtol=2e-2)
print(f"largest relative deviation, kinetics/formula = {worst:.1e}")

# Equal temperatures must give no net loss, with blocking included.
mu_test = chemical_potential(3e12, 300.0)
balance = kinetic_loss(mu_test, 300.0, bose(300.0))
assert abs(balance) < 1e-9

# Slope with chemical potential equals a difference of mean vacancies.
kt = KB * 300.0
x = HW / kt
d = 1e-3
slope = (np.log(kinetic_loss(mu_test + d * kt, 300.0, N_PH))
         - np.log(kinetic_loss(mu_test - d * kt, 300.0, N_PH))) / (2 * d)
e = energy_grid(mu_test, kt)
f = expit((mu_test - e) / kt)
low = e < HW
vac_low = np.sum(f[low] * (1 - f[low])) / np.sum(f[low])
vac_all = np.sum(f * (1 - f)) / np.sum(f)
assert np.isclose(slope, vac_low - vac_all, rtol=1e-3)
print(f"3e12 cm^-2, 300 K: mean vacancy below hw = {vac_low:.4f}, "
      f"all = {vac_all:.4f}")
print(f" logarithmic slope of loss with mu/kT = {slope:.4f}")

# First correction for weak degeneracy.
small = 0.02
mu_weak = chemical_potential(small * kt * DOS, 300.0)
drop = 1 - kinetic_loss(mu_weak, 300.0, N_PH) / dilute_loss(300.0, N_PH)
drop_formula = small * np.exp(-x) / 2
assert np.isclose(drop, drop_formula, rtol=3e-2)
print(f"300 K, E_F/kT = {small}: 1-R = {drop:.6f}, "
      f"first order {drop_formula:.6f}")

# Temperature at which a strongly degenerate gas (mu - hw >> kT) and a
# dilute one cool equally fast; at moderate degeneracy it depends on density.
x_cross = brentq(lambda y: 3 * y - np.pi**2 * (1 - np.exp(-y)), 1.0, 5.0)
t_cross = HW / (KB * x_cross)
cold = temperature_rate(1e13, 0.97 * t_cross) / temperature_rate(
    1e9, 0.97 * t_cross)
warm = temperature_rate(1e13, 1.03 * t_cross) / temperature_rate(
    1e9, 1.03 * t_cross)
assert cold > 1 > warm
print(f"strong-degeneracy temperature-rate crossover: x = {x_cross:.4f}, T = {t_cross:.1f} K")
print(f" rate ratio 3% below = {cold:.4f}, 3% above = {warm:.4f}")

# Other densities of states: power law of the loss in the degenerate limit.
for power in (0.0, 0.5, 1.0):
    first = kinetic_loss(40 * kt, 300.0, N_PH, power)
    second = kinetic_loss(160 * kt, 300.0, N_PH, power)
    exponent = np.log(second / first) / np.log(4)
    assert abs(exponent - (power - 1)) < 0.01
    print(f"density of states E^{power:.1f}: loss exponent in mu = "
          f"{exponent:+.4f}")
linear_dilute = kinetic_loss(-15 * kt, 300.0, N_PH, 1.0)
linear_ratio = kinetic_loss(160 * kt, 300.0, N_PH, 1.0) / linear_dilute
linear_limit = 2 * x / ((2 + x) * (1 - np.exp(-x)))
assert np.isclose(linear_ratio, linear_limit, rtol=2e-3)
assert linear_ratio > 1
print(f"linear case, 300 K: degenerate/dilute loss = {linear_ratio:.4f}, "
      f"limit {linear_limit:.4f}")
print("success")
```

Running it gives:

```
phonon energy 40.0 meV; emission time 1.0 ps
mass 0.1 electron masses; phonons at 50 K
phonon occupation N = 9.294e-05
density of states = 4.1773e+10 per meV per cm^2
T = 300 K: kT = 25.852 meV, x = 1.5473, n(T) = 0.27037
 density   E_F(meV)  mu(meV)   S above   Q empty  window(meV)
 1e+10     0.239   -120.92   0.21361   0.99538   0.05090
 1e+12    23.939     10.90   0.30344   0.62065   4.50840
 3e+12    71.816     70.16   0.51752   0.25206   9.36835
 1e+13   239.388    239.39   0.83295   0.05423  10.81238
 density   unblocked  loss (meV/ps)   R     c/k   -dT/dt(K/ps)
 1e+10    8.5413    8.50181    0.9990   1.0000    98.660
 1e+12   12.1350    7.53061    0.8849   0.9768    89.467
 3e+12   20.6990    5.21614    0.6129   0.8263    73.255
 1e+13   33.3172    1.80605    0.2122   0.3542    59.173
 saturated window n(T)*hw = 10.81484 meV
 strong-degeneracy R at highest density = 0.2123
 temperature-rate ratio, highest/lowest density = 0.5998
 limiting temperature-rate ratio = 0.5975
T = 100 K: kT = 8.617 meV, x = 4.6418, n(T) = 0.00973
 density   E_F(meV)  mu(meV)   S above   Q empty  window(meV)
 1e+10     0.239    -30.76   0.00977   0.98618   0.00231
 1e+12    23.939     23.39   0.04888   0.18941   0.22163
 3e+12    71.816     71.81   0.44595   0.01209   0.38732
 1e+13   239.388    239.39   0.83291   0.00195   0.38936
 density   unblocked  loss (meV/ps)   R     c/k   -dT/dt(K/ps)
 1e+10    0.3873    0.38188    0.9999   1.0000     4.432
 1e+12    1.9516    0.36680    0.9604   0.8263     5.151
 3e+12   17.8359    0.21367    0.5594   0.3922     6.322
 1e+13   33.3157    0.06444    0.1687   0.1184     6.314
 saturated window n(T)*hw = 0.38936 meV
 strong-degeneracy R at highest density = 0.1687
 temperature-rate ratio, highest/lowest density = 1.4248
 limiting temperature-rate ratio = 1.4247
largest relative deviation, kinetics/formula = 2.3e-07
3e12 cm^-2, 300 K: mean vacancy below hw = 0.1308, all = 0.3376
 logarithmic slope of loss with mu/kT = -0.2068
300 K, E_F/kT = 0.02: 1-R = 0.002136, first order 0.002128
strong-degeneracy temperature-rate crossover: x = 3.1487, T = 147.4 K
 rate ratio 3% below = 1.0267, 3% above = 0.9751
density of states E^0.0: loss exponent in mu = -1.0000
density of states E^0.5: loss exponent in mu = -0.4994
density of states E^1.0: loss exponent in mu = +0.0002
linear case, 300 K: degenerate/dilute loss = 1.1082, limit 1.1082
success
```
